**Site ratio of germanium in gallium arsenide**

The program examines $R=D/A=a^2\exp[-(\Delta G+2E_F)/kT]$, where $D$ and $A$ are the densities of ionized germanium donors on gallium sites and acceptors on arsenic sites, $a$ is the arsenic activity, $\Delta G$ is the exchange free energy and $E_F$ is measured from the valence edge. It asserts that explicit sums over finite crystals reproduce this law and the neutral-state factors with either an arsenic or a gallium reservoir, and the law's slopes in activity and Fermi energy with the arsenic reservoir. It also asserts the pressure powers for As$_4$ and As$_2$ and compares the band densities with integrals over wave vectors. Minimizing a free energy that contains no Fermi energy confirms the neutrality equation at six combinations of density and pressure, the change of conductivity type, and the reduced pressure exponent. For $10^{18}\ \mathrm{cm^{-3}}$ germanium at 900 K and 1 Torr As$_4$, the output gives $R=2.09$ and a pressure exponent of 0.144. Degeneracy, neutral atoms, pairs and nonparabolicity together change the ionized ratio to 2.36, but about half of that shift comes from giving a donor level only 6 meV deep its full bound-state weight at $kT=78$ meV, which overstates the number of neutral donors. Without neutral atoms the other three corrections give about 2.2, an estimate with rough parameters. The value $\Delta G=-1.90$ eV is a chosen model parameter, so the ratios are not predictions for a particular contact.

## Check in Python

```python
"""Equilibrium site ratio of germanium in GaAs.
Result under test: R = D/A = a^2 exp(-(dG + 2 EF)/kT), where
D = ionized Ge donors on Ga sites, A = ionized Ge acceptors on As sites,
a = arsenic activity (a = 1 at the reference As4 pressure of 1 Torr),
EF = Fermi energy above the valence edge, dG = exchange free energy.
With D + A = N and neutrality: 2 ni sinh(h) = N tanh(h0 - h),
h = (EF - Ei)/kT, h0 = ln(R at EF = Ei)/2.
Energies are in eV, densities in cm^-3, pressures in Torr.
Band data are rough typical values; the L and X masses each combine all
equivalent valleys. dG is a round model parameter.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

T = 900.0
KT = sc.k * T / sc.e
GAP = 1.12
VALLEYS = [("Gamma", 0.067, 0.0), ("L", 0.56, 0.25), ("X", 0.85, 0.52)]
HOLE_MASS = 0.53
DG = -1.90
N_GE = 1e18
DONOR_DEPTH, ACCEPTOR_DEPTH = 0.006, 0.04
EPSILON, LATTICE_CM = 12.9, 5.65e-8
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 100  # Gaussian e^2 in eV cm


def band_density(mass):
    return 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


valley_density = [band_density(m) * np.exp(-d / KT) for _, m, d in VALLEYS]
NC = sum(valley_density)
NV = band_density(HOLE_MASS)
NI = np.sqrt(NC * NV) * np.exp(-GAP / (2 * KT))
EI = GAP / 2 + KT / 2 * np.log(NV / NC)


def site_ratio(pressure, fermi, exchange=DG):
    return np.sqrt(pressure) * np.exp(-(exchange + 2 * fermi) / KT)


def closure(total, pressure):
    """Fermi energy, ratio, donors and acceptors from the sinh-tanh equation."""
    h0 = 0.5 * np.log(site_ratio(pressure, EI))
    h = brentq(lambda x: 2 * NI * np.sinh(x) - total * np.tanh(h0 - x),
               min(0, h0), max(0, h0), xtol=1e-14)
    ratio = np.exp(2 * (h0 - h))
    return EI + KT * h, ratio, total * ratio / (1 + ratio), total / (1 + ratio)


# Band densities against a direct integral over wave vectors (k in 1/nm).
for mass in (0.067, HOLE_MASS):
    width = sc.hbar**2 * 1e18 / (2 * mass * sc.m_e * sc.k * T)
    direct = quad(lambda k: k * k * np.exp(-width * k * k), 0, 12,
                  epsabs=1e-13, limit=200)[0] / np.pi**2 * 1e21
    assert abs(direct / band_density(mass) - 1) < 1e-6


# Finite crystal: explicit sum over all charge states and site choices.
# All energies in this block are in units of kT.
def crystal_sum(mu_as, fermi, reservoir):
    host, g_donor, g_acceptor, e_d, e_a = -3.0, 0.7, 1.1, 2.5, 0.3
    n_ge, fixed_atoms = 24, 1e7
    dp, dn, am = np.meshgrid(*[np.arange(n_ge + 1)] * 3, indexing="ij")
    keep = dp + dn + am <= n_ge
    dp, dn, am = dp[keep], dn[keep], am[keep]
    an = n_ge - dp - dn - am
    donors, acceptors = dp + dn, am + an
    if reservoir == "As":      # Ga atoms fixed, As atoms exchanged
        added_pairs = donors
        exchanged, mu = donors - acceptors, mu_as
    else:                     # As atoms fixed, Ga atoms exchanged
        added_pairs = acceptors
        exchanged, mu = acceptors - donors, host - mu_as
    sites = fixed_atoms + added_pairs
    energy = (added_pairs * host + donors * g_donor + acceptors * g_acceptor
              + dn * e_d - an * e_a * -1 * -1 + fermi * (dp - am)
              - mu * exchanged)
    log_w = (2 * gammaln(sites + 1) - gammaln(sites - donors + 1)
             - gammaln(sites - acceptors + 1) - gammaln(dp + 1)
             - gammaln(dn + 1) - gammaln(am + 1) - gammaln(an + 1)
             + dn * np.log(2) + an * np.log(4) - energy)
    w = np.exp(log_w - log_w.max())
    ionized = (w @ dp) / (w @ am)
    total = (w @ donors) / (w @ acceptors)
    law = np.exp(-(g_donor - g_acceptor + host - 2 * mu_as + 2 * fermi))
    law_total = law * (1 + 2 * np.exp(fermi - e_d)) / (1 + 4 * np.exp(e_a - fermi))
    return ionized, total, law, law_total


lattice_error = 0.0
for reservoir in ("As", "Ga"):
    for mu_as, fermi in ((-1.2, 0.8), (-0.9, 0.8), (-1.2, 1.4)):
        ionized, total, law, law_total = crystal_sum(mu_as, fermi, reservoir)
        lattice_error = max(lattice_error, abs(ionized / law - 1),
                            abs(total / law_total - 1))
assert lattice_error < 2e-5   # finite-size terms of order Ge/site
base = crystal_sum(-1.2, 0.8, "As")[0]
activity_slope = np.log(crystal_sum(-0.9, 0.8, "As")[0] / base) / 0.3
fermi_slope = np.log(crystal_sum(-1.2, 1.4, "As")[0] / base) / 0.6
assert abs(activity_slope - 2) < 1e-4 and abs(fermi_slope + 2) < 1e-4

# Closed gas of As4 or As2 molecules that loses two atoms per site exchange.
gas_power = {}
for atoms in (4, 2):
    points = []
    for load in (3.0, 9.0):
        def gas_energy(d):
            gas = load - 2 * d / atoms
            return (d * np.log(d) + (1 - d) * np.log(1 - d) + 0.8 * d
                    + gas * (np.log(gas) - 1))
        d = minimize_scalar(gas_energy, bounds=(1e-8, 1 - 1e-8),
                            method="bounded", options={"xatol": 1e-11}).x
        points.append((np.log(load - 2 * d / atoms), np.log(d / (1 - d))))
    gas_power[atoms] = (points[1][1] - points[0][1]) / (points[1][0] - points[0][0])
    assert abs(gas_power[atoms] - 2 / atoms) < 1e-5


# Free-energy minimum with carriers; no Fermi energy enters this calculation.
def minimum_ratio(total, pressure):
    amount, nc, nv = total / NI, NC / NI, NV / NI
    exchange = DG / KT - 0.5 * np.log(pressure)

    def carrier_energy(charge):
        def energy(log_minority):
            minority = np.exp(log_minority)
            n = minority + max(charge, 0)
            p = minority + max(-charge, 0)
            return n * (np.log(n / nc) - 1 + GAP / KT) + p * (np.log(p / nv) - 1)
        return minimize_scalar(energy, bounds=(-12, 8), method="bounded",
                               options={"xatol": 1e-9}).fun

    def total_energy(x):
        d, a = amount * x, amount * (1 - x)
        return d * np.log(d) + a * np.log(a) + d * exchange + carrier_energy(d - a)

    x = minimize_scalar(total_energy, bounds=(1e-7, 1 - 1e-7), method="bounded",
                        options={"xatol": 1e-10}).x
    return x / (1 - x)


P_CROSS = 1 / site_ratio(1.0, EI)**2
closure_error = 0.0
for total in (1e16, 1e18):
    for pressure in (1e-9, 1e-3, 1.0):
        minimum = minimum_ratio(total, pressure)
        closure_error = max(closure_error,
                            abs(minimum / closure(total, pressure)[1] - 1))
        assert (minimum > 1) == (pressure > P_CROSS)
    assert abs(minimum_ratio(total, P_CROSS) - 1) < 1e-4
assert closure_error < 2e-4   # limited by nested scalar minimization

EF, R, D, A = closure(N_GE, 1.0)
n, p = NC * np.exp((EF - GAP) / KT), NV * np.exp(-EF / KT)
power = 0.5 * (n + p) / (n + p + 4 * D * A / N_GE)
step = 0.1
power_direct = np.log(minimum_ratio(N_GE, np.exp(step))
                      / minimum_ratio(N_GE, np.exp(-step))) / (2 * step)
assert abs(power_direct - power) < 2e-3
R_I = site_ratio(1.0, EI)
NET_LIMIT = 2 * NI * np.sinh(0.5 * np.log(R_I))
assert abs((closure(1e21, 1.0)[1] - 1) / (2 * NET_LIMIT / 1e21) - 1) < 0.01
assert abs(closure(1e11, 1.0)[1] / R_I - 1) < 0.01

# Neighbour count and distance from explicit zinc-blende positions.
cells = np.array(np.meshgrid(*[np.arange(-1, 2)] * 3)).reshape(3, -1).T
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]) + 0.25
distances = np.linalg.norm((cells[:, None] + basis[None]).reshape(-1, 3), axis=1)
PAIR_DISTANCE = distances.min() * LATTICE_CM
NEIGHBOURS = np.sum(np.isclose(distances, distances.min()))
assert NEIGHBOURS == 4
PAIR_ENERGY = E2 / (EPSILON * PAIR_DISTANCE)
PAIR_CONSTANT = NEIGHBOURS * np.exp(PAIR_ENERGY / KT) * LATTICE_CM**3 / 4


def fermi_integral(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t * t / (1 + np.exp(t * t - eta)), 0, 8)[0]


def extended(degenerate=False, neutral=False, pairs=False,
             gamma_factor=1.0, exchange=DG):
    """Neutrality at 1 Torr with selected corrections."""
    def state(fermi):
        ratio = site_ratio(1.0, fermi, exchange)
        donor0 = 2 * np.exp((fermi - GAP + DONOR_DEPTH) / KT) if neutral else 0
        acceptor0 = 4 * np.exp((ACCEPTOR_DEPTH - fermi) / KT) if neutral else 0
        weight = ratio * (1 + donor0) + 1 + acceptor0
        if pairs:
            c = PAIR_CONSTANT * ratio
            acceptor = 2 * N_GE / (weight + np.sqrt(weight**2 + 8 * c * N_GE))
        else:
            acceptor = N_GE / weight
        donor = ratio * acceptor
        paired = PAIR_CONSTANT * donor * acceptor if pairs else 0
        all_ratio = ((donor * (1 + donor0) + paired)
                     / (acceptor * (1 + acceptor0) + paired))
        return ratio, donor, acceptor, paired, all_ratio

    def charge(fermi):
        electrons = 0.0
        for i, (_, mass, offset) in enumerate(VALLEYS):
            factor = gamma_factor if i == 0 else 1.0
            eta = (fermi - GAP - offset) / KT
            fill = fermi_integral(eta) if degenerate else np.exp(eta)
            electrons += factor * band_density(mass) * fill
        hole_fill = fermi_integral(-fermi / KT) if degenerate else np.exp(-fermi / KT)
        _, donor, acceptor, _, _ = state(fermi)
        return electrons - NV * hole_fill - donor + acceptor

    fermi = brentq(charge, 0, GAP, xtol=1e-12)
    return (fermi,) + state(fermi)


assert abs(extended()[1] / R - 1) < 1e-7
alpha = 0.6 * KT
gamma_factor = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x * (1 + alpha * x)) * (1 + 2 * alpha * x) * np.exp(-x),
    0, 60)[0]
cases = [("Fermi-Dirac carriers", extended(degenerate=True)),
         ("neutral Ge with full bound-state weight", extended(neutral=True)),
         ("nearest-neighbour pairs", extended(pairs=True)),
         ("Gamma nonparabolicity", extended(gamma_factor=gamma_factor)),
         ("all four together", extended(True, True, True, gamma_factor))]

print(f"temperature {T:.0f} K; kT {KT:.5f} eV; gap {GAP:.2f} eV")
for (name, mass, offset), density in zip(VALLEYS, valley_density):
    print(f"{name}: mass {mass:.3f} m, offset {offset:.2f} eV, weight {density:.3e} cm^-3")
print(f"hole mass {HOLE_MASS:.2f} m; Nc {NC:.3e}, Nv {NV:.3e} cm^-3")
print(f"intrinsic density {NI:.3e} cm^-3; Ei {EI:.4f} eV")
print(f"exchange free energy {DG:.2f} eV at 1 Torr As4")
print(f"intrinsic-Fermi ratio at 1 Torr {R_I:.2f}; h0 {0.5*np.log(R_I):.4f}")
print(f"type-crossover As4 pressure {P_CROSS:.3e} Torr")
print(f"Ge density {N_GE:.1e} cm^-3; pressure series:")
for pressure in (1e-9, 1e-6, 1e-3, 1.0):
    f, r, d, a = closure(N_GE, pressure)
    print(f"P {pressure:.0e} Torr: EF {f:.4f} eV, D/A {r:.4f}, D-A {d-a:.3e} cm^-3")
print(f"at 1 Torr: D {D:.3e}, A {A:.3e}, n {n:.3e}, p {p:.3e} cm^-3")
print("Ge-density series at 1 Torr:")
for total in (1e15, 1e16, 1e17, 1e18, 1e19):
    f, r, d, a = closure(total, 1.0)
    print(f"N {total:.0e} cm^-3: EF {f:.4f} eV, D/A {r:.4f}, D-A {d-a:.3e} cm^-3")
print(f"nondegenerate net-doping limit {NET_LIMIT:.3e} cm^-3")
print(f"self-consistent As4 exponent: formula {power:.4f}, minimum {power_direct:.4f}")
print(f"finite-crystal slopes: ln activity {activity_slope:.5f}, EF/kT {fermi_slope:.5f}")
print(f"gas exponents: As4 {gas_power[4]:.5f}, As2 {gas_power[2]:.5f}")
print(f"largest relative errors: crystal {lattice_error:.1e}, closure {closure_error:.1e}")
print(f"donor depth {DONOR_DEPTH:.3f} eV; acceptor depth {ACCEPTOR_DEPTH:.3f} eV")
print(f"dielectric constant {EPSILON:.1f}; lattice constant {LATTICE_CM*1e7:.3f} nm")
print(f"pair distance {PAIR_DISTANCE*1e7:.4f} nm; Coulomb energy {PAIR_ENERGY:.4f} eV")
print(f"nonparabolicity 0.6 eV^-1; Gamma density factor {gamma_factor:.4f}")
print("corrections at 1 Torr (ionized D/A, all-Ge site ratio):")
for name, result in cases:
    print(f"{name}: {result[1]:.4f}, {result[5]:.4f}; EF {result[0]:.4f} eV")
pair_state = cases[2][1]
print(f"fraction of acceptors in pairs {pair_state[4]/(pair_state[3]+pair_state[4]):.4f}")
full = cases[-1][1]
print(f"net ionized doping with all four {full[2]-full[3]:.3e} cm^-3")
print(f"dG raised 0.10 eV: fixed-EF factor {np.exp(-0.1/KT):.4f}, "
      f"self-consistent D/A {extended(exchange=DG+0.1)[1]:.4f}")
formation, saturation = -0.7, 1000.0
p_min = saturation * np.exp(4 * formation / KT)
assert p_min < 1e-9 and saturation > 1.0
print(f"rough GaAs formation free energy {formation:.1f} eV per pair")
print(f"rough As4 phase window {p_min:.1e} to {saturation:.0f} Torr")
barrier = 0.8
bending = barrier - (GAP - EF)
depletion = np.sqrt(EPSILON * bending / (2 * np.pi * E2 * (D - A))) * 1e7
print(f"contact barrier {barrier:.1f} eV; band bending {bending:.4f} eV")
print(f"local equilibrium D/A at contact {site_ratio(1.0, GAP-barrier):.3e}")
print(f"depletion width at fixed bulk net doping {depletion:.1f} nm")
print("finished without a failed check")
```

Output:

```
temperature 900 K; kT 0.07756 eV; gap 1.12 eV
Gamma: mass 0.067 m, offset 0.00 eV, weight 2.261e+18 cm^-3
L: mass 0.560 m, offset 0.25 eV, weight 2.176e+18 cm^-3
X: mass 0.850 m, offset 0.52 eV, weight 1.252e+17 cm^-3
hole mass 0.53 m; Nc 4.562e+18, Nv 5.031e+19 cm^-3
intrinsic density 1.108e+16 cm^-3; Ei 0.6531 eV
exchange free energy -1.90 eV at 1 Torr As4
intrinsic-Fermi ratio at 1 Torr 2115.02; h0 3.8284
type-crossover As4 pressure 2.235e-07 Torr
Ge density 1.0e+18 cm^-3; pressure series:
P 1e-09 Torr: EF 0.5512 eV, D/A 0.9263, D-A -3.826e+16 cm^-3
P 1e-06 Torr: EF 0.6815 eV, D/A 1.0167, D-A 8.299e+15 cm^-3
P 1e-03 Torr: EF 0.8097 eV, D/A 1.1786, D-A 8.200e+16 cm^-3
P 1e+00 Torr: EF 0.9215 eV, D/A 2.0879, D-A 3.523e+17 cm^-3
at 1 Torr: D 6.762e+17, A 3.238e+17, n 3.527e+17, p 3.481e+14 cm^-3
Ge-density series at 1 Torr:
N 1e+15 cm^-3: EF 0.6566 eV, D/A 1932.7440, D-A 9.990e+14 cm^-3
N 1e+16 cm^-3: EF 0.6869 eV, D/A 883.8738, D-A 9.977e+15 cm^-3
N 1e+17 cm^-3: EF 0.8194 eV, D/A 28.9983, D-A 9.333e+16 cm^-3
N 1e+18 cm^-3: EF 0.9215 eV, D/A 2.0879, D-A 3.523e+17 cm^-3
N 1e+19 cm^-3: EF 0.9462 eV, D/A 1.1020, D-A 4.852e+17 cm^-3
nondegenerate net-doping limit 5.093e+17 cm^-3
self-consistent As4 exponent: formula 0.1436, minimum 0.1436
finite-crystal slopes: ln activity 2.00000, EF/kT -2.00000
gas exponents: As4 0.50000, As2 1.00000
largest relative errors: crystal 4.2e-06, closure 3.8e-06
donor depth 0.006 eV; acceptor depth 0.040 eV
dielectric constant 12.9; lattice constant 0.565 nm
pair distance 0.2447 nm; Coulomb energy 0.4563 eV
nonparabolicity 0.6 eV^-1; Gamma density factor 1.1814
corrections at 1 Torr (ionized D/A, all-Ge site ratio):
Fermi-Dirac carriers: 2.0717, 2.0717; EF 0.9218 eV
neutral Ge with full bound-state weight: 2.2233, 2.5831; EF 0.9190 eV
nearest-neighbour pairs: 2.1209, 2.0749; EF 0.9208 eV
Gamma nonparabolicity: 2.1968, 2.1968; EF 0.9195 eV
all four together: 2.3572, 2.6611; EF 0.9167 eV
fraction of acceptors in pairs 0.0411
net ionized doping with all four 3.564e+17 cm^-3
dG raised 0.10 eV: fixed-EF factor 0.2754, self-consistent D/A 1.5462
rough GaAs formation free energy -0.7 eV per pair
rough As4 phase window 2.1e-13 to 1000 Torr
contact barrier 0.8 eV; band bending 0.6015 eV
local equilibrium D/A at contact 1.137e+07
depletion width at fixed bulk net doping 49.3 nm
finished without a failed check
```
